# Hydrogen Polarizability in D Dimensions and Its Classical Large-D Limit: a numerical check

```python
"""Polarizability of the hydrogen ground state in D dimensions.

Result under test (atomic units, potential -1/r in every dimension D >= 2):
    alpha = (D-1)^4 (D+1)(2D+3)/128,  E(F) = E0 - alpha F^2/2 + ...
Large-D limit: alpha -> D^6/64, the inverse stiffness of a classical minimum.
kappa = 2/(D-1) is the decay constant of the ground state exp(-kappa r).
F is the field along z; f = F D^4/16 is the scaled field.
Scaled lengths are in units D^2/4 and scaled energies in units 4/D^2.
x is the scaled distance from the field axis, zeta the scaled z coordinate.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from scipy.special import eval_genlaguerre, roots_genlaguerre


def alpha_formula(D):
    return (D - 1)**4 * (D + 1) * (2*D + 3) / 128


# Ground state and first-order function, checked by Cartesian differentiation.
for D in (2, 3, 4, 5):
    q = sp.symbols("q0:%d" % D, real=True)
    r = sp.sqrt(sum(c**2 for c in q))
    kap = sp.Rational(2, D - 1)
    psi0 = sp.exp(-kap*r)
    g = (D + 1)/(4*kap**2) + r/(2*kap)
    psi1 = -q[0]*g*psi0

    def shifted_hamiltonian(psi):
        laplacian = sum(sp.diff(psi, c, 2) for c in q)
        return -laplacian/2 - psi/r + kap**2*psi/2

    point = {c: sp.Rational(i + 2, 7) for i, c in enumerate(q)}
    residual0 = shifted_hamiltonian(psi0).subs(point)
    residual1 = (shifted_hamiltonian(psi1) + q[0]*psi0).subs(point)
    assert abs(float(sp.N(residual0, 30))) < 1e-12
    assert abs(float(sp.N(residual1, 30))) < 1e-12

# Removal of the first derivative in the distance from the field axis.
rho, dim = sp.symbols("rho dim", positive=True)
Phi = sp.Function("Phi")(rho)
power = (dim - 2)/2
psi = rho**(-power)*Phi
kinetic = -(sp.diff(psi, rho, 2) + (dim - 2)/rho*sp.diff(psi, rho))/2
reduced = -sp.diff(Phi, rho, 2)/2 + (dim - 2)*(dim - 4)/(8*rho**2)*Phi
assert sp.simplify(sp.expand(kinetic*rho**power - reduced)) == 0


def radial_channel(D, l, beta, x, w, size=20):
    """Diagonalize the field-free atom for angular momentum l.

    The variable is x = 2 beta r; quadrature weight is x^(D-2) exp(-x).
    """
    a = D - 1 + 2*l
    P = np.array([eval_genlaguerre(n, a, x) for n in range(size)])
    dP = np.zeros_like(P)
    for n in range(1, size):
        dP[n] = -eval_genlaguerre(n - 1, a + 1, x)
    func = x**l*P
    deriv = x**l*dP - func/2
    if l > 0:
        deriv = deriv + l*x**(l - 1)*P
    norm = np.sqrt(np.sum(w*x*func**2, axis=1))[:, None]
    func, deriv = func/norm, deriv/norm
    overlap = (func*(w*x)) @ func.T
    kin = (deriv*(w*x)) @ deriv.T
    if l > 0:
        kin = kin + l*(l + D - 2)*((func*(w/x)) @ func.T)
    ham = 2*beta**2*kin - 2*beta*((func*w) @ func.T)
    energy, coef = eigh((ham + ham.T)/2, (overlap + overlap.T)/2)
    return energy, coef.T @ func


def sum_over_states(D):
    """Return polarizability, z^2 mean, first gap, its share, ground energy."""
    beta = 2.4/D
    x, w = roots_genlaguerre(32, D - 2)
    w = w/np.sum(w)
    e_s, f_s = radial_channel(D, 0, beta, x, w)
    e_p, f_p = radial_channel(D, 1, beta, x, w)
    dipole = (f_p*(w*x**2)) @ f_s[0]/(2*beta)
    top = quad(lambda t: np.cos(t)**2*np.sin(t)**(D - 2), 0, np.pi)[0]
    bottom = quad(lambda t: np.sin(t)**(D - 2), 0, np.pi)[0]
    strength = top/bottom*dipole**2
    gaps = e_p - e_s[0]
    terms = 2*strength/gaps
    total = terms.sum()
    return total, strength.sum(), gaps[0], terms[0]/total, e_s[0]


dims = (2, 3, 4, 5, 10, 30, 100)
data = {D: sum_over_states(D) for D in dims}
for D in dims:
    alpha, z2, gap, share, e0 = data[D]
    assert abs(alpha/alpha_formula(D) - 1) < 1e-6
    assert abs(e0*(D - 1)**2/2 + 1) < 1e-8
    assert abs(z2*16/((D + 1)*(D - 1)**2) - 1) < 1e-6
    assert abs(gap*(D*D - 1)**2/(8*D) - 1) < 1e-6
    lowest = ((D + 1)*(D - 1)**2*(D*D - 1)**4
              * (1 - 1/D**2)**D/(64*D**5))
    assert abs(share*alpha/lowest - 1) < 1e-6

# Leading large-D corrections, from the numerical sums.
slope_alpha = 100*(1 - data[100][0]*64/100**6)
slope_share = 100*(1 - data[100][3])
assert abs(slope_alpha - 1.5) < 0.05
assert abs(slope_share - 0.5) < 0.05


def scaled_potential(p, f):
    return 0.5/p[0]**2 - 1/np.hypot(p[0], p[1]) + f*p[1]


def classical_minimum(f):
    return minimize(scaled_potential, [1.0, -f], args=(f,),
                    method="Nelder-Mead",
                    options={"xatol": 1e-9, "fatol": 1e-15,
                             "maxiter": 2000, "maxfev": 4000})


# Stiffness at zero field by finite differences.
h = 1e-3
ex, ez = np.array([h, 0.0]), np.array([0.0, h])
origin = np.array([1.0, 0.0])


def W0(p):
    return scaled_potential(p, 0.0)


k_x = (W0(origin + ex) - 2*W0(origin) + W0(origin - ex))/h**2
k_z = (W0(origin + ez) - 2*W0(origin) + W0(origin - ez))/h**2
k_xz = (W0(origin + ex + ez) - W0(origin + ex - ez)
        - W0(origin - ex + ez) + W0(origin - ex - ez))/(4*h**2)
assert abs(k_x - 1) < 1e-4 and abs(k_z - 1) < 1e-4 and abs(k_xz) < 1e-6

# Linear displacement and quadratic energy in a weak field.
weak = 1e-3
low = classical_minimum(weak)
assert abs(low.x[1]/weak + 1) < 1e-4
assert abs((low.fun + 0.5)/weak**2 + 0.5) < 1e-4

# Stationary relations at a finite field.
f_ex = 0.05
fin = classical_minimum(f_ex)
r_fin = np.hypot(*fin.x)
assert abs(fin.x[0]**4 - r_fin**3) < 1e-6
assert abs(fin.x[1] + f_ex*r_fin**3) < 1e-6

# Largest restoring force of the potential relaxed in x: the limiting field.
z_grid = np.linspace(-1.5, 0, 401)
relaxed = np.array([
    minimize_scalar(lambda s, z=z: scaled_potential((s, z), 0.0),
                    bounds=(0.5, 4), method="bounded",
                    options={"xatol": 1e-10}).fun for z in z_grid])
force = -np.gradient(relaxed, z_grid)[1:-1]
best = np.argmax(force)
f_limit = force[best]
z_limit = z_grid[1:-1][best]
assert abs(f_limit - 4096/19683) < 1e-5
assert abs(z_limit + 4096/19683*(81/64)**3) < 0.01

# Worked numbers.
D = 3
kappa = 2/(D - 1)
a_coef, b_coef = (D + 1)/(4*kappa**2), 1/(2*kappa)
r2 = D*(D + 1)/(2*kappa)**2
r3 = D*(D + 1)*(D + 2)/(2*kappa)**3
part_a, part_b = 2/D*a_coef*r2, 2/D*b_coef*r3
assert abs(part_a + part_b - data[3][0]) < 1e-5
unit = physical_constants["atomic unit of electric polarizability"][0]
print("D=3: kappa = %.4f, E0 = %.4f hartree" % (kappa, -kappa**2/2))
print("D=3: a = %.4f, b = %.4f (atomic units)" % (a_coef, b_coef))
print("D=3: <r^2> = %.4f bohr^2, <r^3> = %.4f bohr^3" % (r2, r3))
print("D=3: part from a = %.4f, part from b = %.4f bohr^3"
      % (part_a, part_b))
print("D=3: alpha = %.4f bohr^3 = %.5e C^2 m^2/J"
      % (part_a + part_b, (part_a + part_b)*unit))
print("Polarizabilities in atomic units; share = lowest excitation")
print("D, alpha(sum), alpha(formula), D^6/64, ratio, share")
for D in dims:
    alpha, z2, gap, share, e0 = data[D]
    limit = D**6/64
    print("%3d %.8g %.8g %.8g %.5f %.5f"
          % (D, alpha, alpha_formula(D), limit, alpha/limit, share))
print("D=100: D*(1-ratio) = %.4f, D*(1-share) = %.4f"
      % (slope_alpha, slope_share))
print("D=100: lowest gap = %.6e, 8/D^3 = %.6e hartree"
      % (data[100][2], 8/100**3))
D = 100
rho0 = D**2/4
field = 16*f_ex/D**4
print("D=100: rho0 = %.1f bohr, scaled field f = %.3f" % (rho0, f_ex))
print("D=100: field F = %.3e atomic units" % field)
print("D=100: linear-response mean z = %.3f bohr" % (-data[D][0]*field))
print("D=100: classical harmonic z = %.3f bohr" % (-rho0**3*field))
print("D=100: zero-point width = %.3f bohr" % np.sqrt(data[D][1]))
print("D=100: width/rho0 = %.5f, D^(-1/2) = %.5f"
      % (np.sqrt(data[D][1])/rho0, D**-0.5))
print("Scaled stiffness: k_x = %.5f, k_zeta = %.5f" % (k_x, k_z))
print("f=0.05: scaled minimum x = %.6f, zeta = %.6f"
      % (fin.x[0], fin.x[1]))
print("f=0.05: scaled energy shift = %.8f, -f^2/2 = %.8f"
      % (fin.fun + 0.5, -f_ex**2/2))
print("Limiting scaled field: numerical %.6f, formula %.6f"
      % (f_limit, 4096/19683))
print("Scaled zeta at limiting field: %.4f" % z_limit)
print("all tests passed")
```

Output:

```
D=3: kappa = 1.0000, E0 = -0.5000 hartree
D=3: a = 1.0000, b = 0.5000 (atomic units)
D=3: <r^2> = 3.0000 bohr^2, <r^3> = 7.5000 bohr^3
D=3: part from a = 2.0000, part from b = 2.5000 bohr^3
D=3: alpha = 4.5000 bohr^3 = 7.41950e-41 C^2 m^2/J
Polarizabilities in atomic units; share = lowest excitation
D, alpha(sum), alpha(formula), D^6/64, ratio, share
  2 0.1640625 0.1640625 1 0.16406 0.40681
  3 4.5 4.5 11.390625 0.39506 0.65769
  4 34.804688 34.804688 64 0.54382 0.77152
  5 156 156 244.14062 0.63898 0.83237
 10 12968.227 12968.227 15625 0.82997 0.93263
 30 10791561 10791561 11390625 0.94741 0.98139
100 1.5386797e+10 1.5386797e+10 1.5625e+10 0.98475 0.99482
D=100: D*(1-ratio) = 1.5245, D*(1-share) = 0.5175
D=100: lowest gap = 8.001600e-06, 8/D^3 = 8.000000e-06 hartree
D=100: rho0 = 2500.0 bohr, scaled field f = 0.050
D=100: field F = 8.000e-09 atomic units
D=100: linear-response mean z = -123.094 bohr
D=100: classical harmonic z = -125.000 bohr
D=100: zero-point width = 248.734 bohr
D=100: width/rho0 = 0.09949, D^(-1/2) = 0.10000
Scaled stiffness: k_x = 1.00000, k_zeta = 1.00000
f=0.05: scaled minimum x = 1.003840, zeta = -0.050772
f=0.05: scaled energy shift = -0.00125956, -f^2/2 = -0.00125000
Limiting scaled field: numerical 0.208094, formula 0.208098
Scaled zeta at limiting field: -0.4238
all tests passed
```
